# Equivalent Isothermal Time of a Laser Temperature Peak by Laplace's Method: test program

```python
"""Equivalent isothermal time of an Arrhenius process in a laser pulse.

Result under test: for a smooth temperature maximum,
    t_eq = integral exp[-(E/kB)(1/T(t) - 1/Tp)] dt
         ~ sqrt(2 pi kB Tp^2 / (E C)),   C = -T''(peak) > 0.
E: activation energy (eV); Tp: peak temperature (K); kB: eV/K;
t: time from the peak (ms); C: K/ms^2.
The direct side is quadrature over the whole pulse. The parameters are
rough values for millisecond annealing of boron-implanted silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

kB = constants.k / constants.e
E = 3.5
T_base, T_peak = 700.0, 1550.0
tau_rise, tau_fall = 0.3, 0.6
t_start, t_end = -3.0, 6.0
a, b = 1 / tau_rise, 1 / tau_fall
rise = T_peak - T_base


def pulse(t, peak=T_peak):
    shape = (a + b) / (b * np.exp(-a * t) + a * np.exp(b * t))
    return T_base + (peak - T_base) * shape


def laplace_time(energy, curvature):
    return np.sqrt(2 * np.pi * kB * T_peak**2 / (energy * curvature))


def direct_time(temperature, energy, width, weight=lambda T: 1.0):
    """Integral of the rate divided by the bare rate at T_peak."""
    def relative_rate(t):
        T = temperature(t)
        return weight(T) * np.exp(-energy / kB * (1 / T - 1 / T_peak))
    edges = [t_start, -8 * width, -3 * width, 0.0,
             3 * width, 8 * width, t_end]
    return sum(quad(relative_rate, lo, hi, epsabs=1e-13,
                    epsrel=1e-11, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


# Peak derivatives of the pulse, checked by symbolic differentiation.
A, B, x = sp.symbols("A B x", positive=True)
shape_symbolic = (A + B) / (B * sp.exp(-A * x) + A * sp.exp(B * x))
expected = {1: 0, 2: -A * B, 3: A * B * (A - B),
            4: A * B * (7 * A * B - A**2 - B**2)}
for order, formula in expected.items():
    derivative = sp.diff(shape_symbolic, x, order).subs(x, 0)
    assert sp.simplify(derivative - formula) == 0
C = rise * a * b
T3 = rise * a * b * (a - b)
T4 = rise * a * b * (7 * a * b - a**2 - b**2)

# Leading estimate, next correction, and direct quadrature.
coefficient = (5 * T_peak * T3**2 / (24 * C**3)
               + T_peak * T4 / (8 * C**2) - 0.75)
width = T_peak * np.sqrt(kB / (E * C))
t_laplace = laplace_time(E, C)
t_direct = direct_time(pulse, E, width)
t_corrected = t_laplace * (1 + coefficient * kB * T_peak / E)
assert abs(t_laplace / t_direct - 1) < 0.04
energy_rows = []
for energy in (3.5, 5.0, 7.0, 14.0):
    estimate = laplace_time(energy, C)
    exact = direct_time(pulse, energy, estimate / np.sqrt(2 * np.pi))
    better = estimate * (1 + coefficient * kB * T_peak / energy)
    assert abs(better - exact) < abs(estimate - exact)
    energy_rows.append((energy, estimate, exact,
                        100 * (estimate / exact - 1)))
errors = [abs(row[3]) for row in energy_rows]
assert all(later < earlier for earlier, later in zip(errors, errors[1:]))

# The correction coefficient is recovered in the large-E limit.
large_ratio = 2000.0
E_large = large_ratio * kB * T_peak
limit_estimate = laplace_time(E_large, C)
limit_direct = direct_time(pulse, E_large,
                           limit_estimate / np.sqrt(2 * np.pi))
coefficient_numeric = large_ratio * (limit_direct / limit_estimate - 1)
assert abs(coefficient_numeric / coefficient - 1) < 0.02

# A pulse whose reciprocal is a parabola makes the estimate exact.
t_parabola = direct_time(
    lambda t: T_peak / (1 + C * t**2 / (2 * T_peak)), E, width)
assert abs(t_parabola / t_laplace - 1) < 1e-8


# A kinked peak obeys a different law.
def kinked_pulse(t):
    return T_base + rise * np.exp(t / tau_rise if t < 0 else -t / tau_fall)


theta = kB * T_peak**2 / E
t_kink_formula = theta * (tau_rise + tau_fall) / rise
t_kink = direct_time(kinked_pulse, E, width)
assert abs(t_kink / t_kink_formula - 1) < 0.03

# Share of the dose close to the peak, and width of the pulse itself.
inside = quad(lambda t: np.exp(-E / kB * (1 / pulse(t) - 1 / T_peak)),
              -2 * width, 2 * width)[0] / t_direct
assert abs(inside - erf(np.sqrt(2))) < 0.03
half_level = T_base + rise / 2
fwhm = (brentq(lambda t: pulse(t) - half_level, 0, t_end)
        - brentq(lambda t: pulse(t) - half_level, t_start, 0))

# Diffusion through the full pulse against an isothermal anneal.
D0_cm2_s = 1.0
D0 = D0_cm2_s * 1e14 / 1e3          # nm^2/ms
D_peak = D0 * np.exp(-E / (kB * T_peak))
z = np.linspace(-12, 12, 241)
dz = z[1] - z[0]
initial_sigma = 1.0
initial = np.exp(-z**2 / (2 * initial_sigma**2))


def diffusion(t, c):
    change = np.zeros_like(c)
    change[1:-1] = (c[2:] - 2 * c[1:-1] + c[:-2]) / dz**2
    return D0 * np.exp(-E / (kB * pulse(t))) * change


final = solve_ivp(diffusion, (t_start, t_end), initial, max_step=0.02,
                  rtol=1e-7, atol=1e-10).y[:, -1]
new_variance = initial_sigma**2 + 2 * D_peak * t_direct
isothermal = (initial_sigma / np.sqrt(new_variance)
              * np.exp(-z**2 / (2 * new_variance)))
profile_error = np.max(np.abs(final - isothermal))
profile_change = np.max(np.abs(final - initial))
assert profile_error < 1e-3 < 0.05 < profile_change  # grid error only
spread = np.sqrt(2 * D_peak * t_laplace)
spread_direct = np.sqrt(2 * D_peak * t_direct)

# Neglected effects: peak error, depth gradient and base-temperature hold.
# The depth drop is a scaling estimate; no heat equation is solved.
dT = 10.0
hot_factor = direct_time(lambda t: pulse(t, T_peak + dT), E,
                         width) / t_direct
assert abs(hot_factor / np.exp(dT / theta) - 1) < 0.02
heat_diffusivity = 0.1              # cm^2/s, rough
depth = 30.0                        # nm
heat_length = np.sqrt(heat_diffusivity * 1e11
                      * np.sqrt(tau_rise * tau_fall))
depth_drop = rise * depth / heat_length
depth_effect = 100 * (1 - np.exp(-depth_drop / theta))
hold_time = 1000.0 * np.exp(-E / kB * (1 / T_base - 1 / T_peak))

# Heavy doping: diffusivity taken proportional to p/n_i (rough n_i law).
doping = 1e20                       # cm^-3


def intrinsic_density(T):
    return 4e16 * T**1.5 * np.exp(-0.6 / (kB * T))


def hole_ratio(T):
    ni = intrinsic_density(T)
    return (doping / 2 + np.sqrt(doping**2 / 4 + ni**2)) / ni


def log_doped_rate(beta):
    return -E * beta + np.log(hole_ratio(1 / (kB * beta)))


beta_peak = 1 / (kB * T_peak)
step = 1e-4 * beta_peak
E_eff = -(log_doped_rate(beta_peak + step)
          - log_doped_rate(beta_peak - step)) / (2 * step)
doped_integral = direct_time(pulse, E, width, hole_ratio)
t_doped = doped_integral / hole_ratio(T_peak)
t_doped_laplace = laplace_time(E_eff, C)
assert abs(t_doped_laplace / t_doped - 1) < 0.05
assert abs(t_doped_laplace / t_doped - 1) < abs(t_laplace / t_doped - 1)
spread_doped = np.sqrt(2 * D_peak * doped_integral)
holes = hole_ratio(T_peak) * intrinsic_density(T_peak)
valence_density = 2e19 * (T_peak / 300)**1.5   # cm^-3, rough
degeneracy = 100 * (np.exp(holes / (np.sqrt(8) * valence_density)) - 1)
excess = 10.0
spread_excess = np.sqrt(2 * D_peak * excess * t_direct)

atomic_time = constants.physical_constants["atomic unit of time"][0]
print(f"activation energy E = {E:.2f} eV (rough)")
print(f"base and peak temperature = {T_base:.0f}, {T_peak:.0f} K")
print(f"rise and fall times = {tau_rise:.2f}, {tau_fall:.2f} ms")
print(f"E/(kB Tp) = {E / (kB * T_peak):.2f}")
print(f"temperature scale kB Tp^2/E = {theta:.2f} K")
print(f"peak curvature C = {C:.1f} K/ms^2")
print(f"third derivative at peak = {T3:.1f} K/ms^3")
print(f"fourth derivative at peak = {T4:.1f} K/ms^4")
print(f"Gaussian time width w = {width:.4f} ms")
print(f"Laplace equivalent time = {t_laplace:.4f} ms")
print(f"the same in atomic units = {t_laplace * 1e-3 / atomic_time:.3e}")
print(f"direct equivalent time = {t_direct:.4f} ms")
print(f"Laplace time with next correction = {t_corrected:.4f} ms")
print(f"correction coefficient, formula = {coefficient:.4f}")
print(f"correction coefficient, large-E limit = {coefficient_numeric:.4f}")
print(f"relative correction = {100*coefficient*kB*T_peak/E:.2f} %")
print(f"pulse full width at half maximum = {fwhm:.3f} ms")
print(f"dose share within 2w of peak = {100 * inside:.1f} %")
print(f"temperature at -2w and +2w = {pulse(-2*width):.0f}, "
      f"{pulse(2*width):.0f} K")
for energy, estimate, exact, error in energy_rows:
    print(f"E = {energy:.1f} eV: Laplace {estimate:.4f} ms, "
          f"direct {exact:.4f} ms, error {error:.2f} %")
print(f"kinked peak: direct {t_kink:.4f} ms, "
      f"kink formula {t_kink_formula:.4f} ms")
print(f"diffusion prefactor = {D0_cm2_s:.1f} cm2/s (rough)")
print(f"diffusivity at peak = {D_peak * 1e-11:.3e} cm2/s")
print(f"rms dopant spread, Laplace = {spread:.3f} nm")
print(f"rms dopant spread, direct = {spread_direct:.3f} nm")
print(f"test profile: initial rms width = {initial_sigma:.1f} nm")
print(f"test profile: largest change = {profile_change:.4f} of peak")
print(f"test profile: pulse vs isothermal = {profile_error:.1e} of peak")
print(f"peak {dT:.0f} K hotter: dose factor = {hot_factor:.3f}")
print(f"heat diffusivity = {heat_diffusivity:.1f} cm2/s (rough)")
print(f"rough temperature drop over {depth:.0f} nm = {depth_drop:.2f} K")
print(f"rate loss at that depth, order of magnitude = {depth_effect:.2f} %")
print(f"1 s hold at base adds = {hold_time:.1e} ms")
print(f"doping = {doping:.1e} cm^-3")
print(f"n_i at peak = {intrinsic_density(T_peak):.2e} cm^-3 (rough)")
print(f"p/n_i at peak = {hole_ratio(T_peak):.2f}")
print(f"effective activation energy, doped = {E_eff:.3f} eV")
print(f"doped equivalent time: Laplace {t_doped_laplace:.4f} ms, "
      f"direct {t_doped:.4f} ms")
print(f"rms spread with p/n_i factor = {spread_doped:.3f} nm")
print(f"degeneracy change of hole activity = {degeneracy:.1f} %")
print(f"assumed interstitial excess = {excess:.0f} times")
print(f"rms spread with that excess = {spread_excess:.3f} nm")
print("done: every assertion held")
```

Printed output:

```
activation energy E = 3.50 eV (rough)
base and peak temperature = 700, 1550 K
rise and fall times = 0.30, 0.60 ms
E/(kB Tp) = 26.20
temperature scale kB Tp^2/E = 59.15 K
peak curvature C = 4722.2 K/ms^2
third derivative at peak = 7870.4 K/ms^3
fourth derivative at peak = 118055.6 K/ms^4
Gaussian time width w = 0.1119 ms
Laplace equivalent time = 0.2805 ms
the same in atomic units = 1.160e+13
direct equivalent time = 0.2858 ms
Laplace time with next correction = 0.2855 ms
correction coefficient, formula = 0.4657
correction coefficient, large-E limit = 0.4659
relative correction = 1.78 %
pulse full width at half maximum = 1.137 ms
dose share within 2w of peak = 94.3 %
temperature at -2w and +2w = 1431, 1455 K
E = 3.5 eV: Laplace 0.2805 ms, direct 0.2858 ms, error -1.82 %
E = 5.0 eV: Laplace 0.2347 ms, direct 0.2377 ms, error -1.27 %
E = 7.0 eV: Laplace 0.1984 ms, direct 0.2002 ms, error -0.90 %
E = 14.0 eV: Laplace 0.1403 ms, direct 0.1409 ms, error -0.45 %
kinked peak: direct 0.0624 ms, kink formula 0.0626 ms
diffusion prefactor = 1.0 cm2/s (rough)
diffusivity at peak = 4.167e-12 cm2/s
rms dopant spread, Laplace = 0.484 nm
rms dopant spread, direct = 0.488 nm
test profile: initial rms width = 1.0 nm
test profile: largest change = 0.1011 of peak
test profile: pulse vs isothermal = 1.7e-04 of peak
peak 10 K hotter: dose factor = 1.183
heat diffusivity = 0.1 cm2/s (rough)
rough temperature drop over 30 nm = 0.39 K
rate loss at that depth, order of magnitude = 0.66 %
1 s hold at base adds = 1.5e-11 ms
doping = 1.0e+20 cm^-3
n_i at peak = 2.73e+19 cm^-3 (rough)
p/n_i at peak = 3.91
effective activation energy, doped = 2.798 eV
doped equivalent time: Laplace 0.3138 ms, direct 0.3224 ms
rms spread with p/n_i factor = 1.026 nm
degeneracy change of hole activity = 17.5 %
assumed interstitial excess = 10 times
rms spread with that excess = 1.543 nm
done: every assertion held
```
